# Stability limit of linear density mixing in a long metal cell: verification in Python

```python
# Result under test: linear density mixing n -> n + alpha*(F[n] - n) in a
# periodic Thomas-Fermi metal of length L is stable for small errors if
#     0 < alpha < alpha_max = 2 / (1 + (k_TF*L/(2*pi))**2),
# which tends to 8*pi**2/(k_TF*L)**2 in long cells.
# k_TF**2 = e**2*D/eps0; D = density of states per energy and volume at the
# Fermi level (both spins); F = output density at fixed electron number.
# Dimensional quantities are in SI units; the nonlinear map and the smearing
# average use energies in units of the Fermi energy.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

e, eps0, hbar, mass = const.e, const.epsilon_0, const.hbar, const.m_e
nm = 1e-9
density = 100 / nm**3
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
e_fermi = hbar**2 * k_fermi**2 / (2 * mass)
dos = 3 * density / (2 * e_fermi)
k_tf = np.sqrt(e**2 * dos / eps0)


def gas_density(mu):
    return (2 * mass * mu / hbar**2) ** 1.5 / (3 * np.pi**2)


# Density of states from a finite difference of the density itself.
step = 1e-4 * e_fermi
dos_numeric = (gas_density(e_fermi + step) - gas_density(e_fermi - step)) / (2 * step)
assert abs(dos_numeric / dos - 1) < 1e-6


def alpha_formula(length):
    return 2 / (1 + (k_tf * length / (2 * np.pi)) ** 2)


def alpha_long(length):
    return 8 * np.pi**2 / (k_tf * length) ** 2


points = 48


def output_error(error, length):
    """Nonlinear map; errors are (density - mean density)/(mean density)."""
    q = 2 * np.pi * np.fft.rfftfreq(points, d=length / points)
    spectrum = np.fft.rfft(error) * density
    spectrum[0] = 0
    spectrum[1:] *= e**2 / (eps0 * q[1:] ** 2)
    potential = np.fft.irfft(spectrum, points) / e_fermi
    mu = 1.0
    for _ in range(4):  # Newton steps for fixed electron number
        root = np.sqrt(np.maximum(mu - potential, 0))
        mu -= (np.mean(root**3) - 1) / (1.5 * np.mean(root))
    return np.maximum(mu - potential, 0) ** 1.5 - 1


# Full spectrum of the numerical Jacobian against 1 + k_TF^2/q^2.
main_length = 5 * nm
jacobian = np.zeros((points, points))
for j in range(points):
    kick = np.zeros(points)
    kick[j] = 1e-6
    jacobian[:, j] = (output_error(kick, main_length)
                      - output_error(-kick, main_length)) / 2e-6
spectrum_numeric = np.sort(np.linalg.eigvals(np.eye(points) - jacobian).real)
q_all = 2 * np.pi * np.fft.fftfreq(points, d=main_length / points)
spectrum_formula = np.ones(points)  # the uniform mode has no response
spectrum_formula[1:] += k_tf**2 / q_all[1:] ** 2
spectrum_formula.sort()
assert np.allclose(spectrum_numeric, spectrum_formula, rtol=1e-5)

# Small starting error: a bump, a dip and weak noise, with zero mean.
grid = np.arange(points) / points
rng = np.random.default_rng(1)
seed = (np.exp(-0.5 * ((grid - 0.25) / 0.1) ** 2)
        - np.exp(-0.5 * ((grid - 0.75) / 0.1) ** 2)
        + 0.05 * rng.standard_normal(points))
seed = 1e-8 * (seed - seed.mean())


def error_grows(alpha, length, steps=600):
    error = seed.copy()
    start = np.linalg.norm(error)
    middle = start
    for k in range(1, steps + 1):
        error = error + alpha * (output_error(error, length) - error)
        size = np.linalg.norm(error)
        if size > 1e3 * start:
            return True
        if size < 1e-3 * start:
            return False
        if k == steps // 2:
            middle = size
    return size > middle


def threshold_by_iteration(length):
    low, high = 1e-5, 3.0
    for _ in range(17):
        trial = np.sqrt(low * high)
        if error_grows(trial, length):
            high = trial
        else:
            low = trial
    return np.sqrt(low * high)


lengths = np.array([0.3, 2.5, 5, 10, 20]) * nm
measured = np.array([threshold_by_iteration(x) for x in lengths])
predicted = alpha_formula(lengths)
assert np.allclose(measured, predicted, rtol=3e-3)
slopes = np.diff(np.log(measured)) / np.diff(np.log(lengths))
assert abs(slopes[-1] + 2) < 0.01
assert abs(measured[-1] / alpha_long(lengths[-1]) - 1) < 5e-3
assert alpha_long(lengths[0]) > 1.5 * measured[0]  # power law fails here

# Change of the first harmonic per step just below and above threshold.
alpha_main = alpha_formula(main_length)
run_steps = 40
harmonic_rows = []
for scale in (0.95, 1.05):
    error = seed.copy()
    first = np.fft.rfft(error)[1]
    for _ in range(run_steps):
        previous = np.fft.rfft(error)[1]
        error = error + scale * alpha_main * (output_error(error, main_length) - error)
    last = np.fft.rfft(error)[1]
    factor = (last / previous).real
    assert abs(factor - (1 - 2 * scale)) < 1e-3
    harmonic_rows.append((scale, factor, abs(last / first)))

# Neglected effects, all for the main cell and a continuum of electron wave
# vectors; a coarse k mesh can shift the threshold far more than the small
# Lindhard, exchange and smearing corrections.
q_main = 2 * np.pi / main_length
tf_term = (k_tf / q_main) ** 2
x = q_main / (2 * k_fermi)
lindhard = 0.5 + (1 - x**2) / (4 * x) * np.log((1 + x) / (1 - x))
principal = quad(lambda z: 1 - z**2, -1, 1, weight='cauchy', wvar=-x)[0]
assert abs(principal / (4 * x) - lindhard) < 1e-8
alpha_lindhard = 2 / (1 + tf_term * lindhard)

coulomb = e**2 / (4 * np.pi * eps0)


def exchange_energy(n):
    return -0.75 * (3 / np.pi) ** (1 / 3) * coulomb * n ** (4 / 3)


exchange_kernel = -coulomb * (3 / np.pi) ** (1 / 3) * density ** (-2 / 3) / 3
dn = 1e-3 * density
kernel_numeric = (exchange_energy(density + dn) - 2 * exchange_energy(density)
                  + exchange_energy(density - dn)) / dn**2
assert abs(kernel_numeric / exchange_kernel - 1) < 1e-4
alpha_exchange = 2 / (1 + tf_term + dos * exchange_kernel)

smearing = 0.1 * e
t = smearing / e_fermi
u = np.linspace(-40, 40, 8001)
weight = 1 / (4 * np.cosh(u / 2) ** 2)
weight /= weight.sum()
mu_t = brentq(lambda m: np.sum(weight * (m + t * u) ** 1.5) - 1, 0.9, 1.1,
              xtol=1e-14)
dos_ratio = np.sum(weight * np.sqrt(mu_t + t * u))
assert abs((1 - dos_ratio) / (np.pi**2 / 12 * t**2) - 1) < 0.02
alpha_smearing = 2 / (1 + tf_term * dos_ratio)
alpha_double_dos = 2 / (1 + 2 * tf_term)


def contact_alpha(metal_fraction, permittivity, nodes=400):
    """Threshold for a cell with a metal part and a polarizable remainder."""
    h = main_length / nodes
    metal = (np.arange(nodes) < round(metal_fraction * nodes)).astype(float)
    gradient = np.roll(np.eye(nodes), 1, axis=1) - np.eye(nodes)
    nonmetal = 1 - metal
    bond = (permittivity - 1) * 0.5 * (nonmetal + np.roll(nonmetal, -1))
    response = (k_tf * h) ** 2 * (np.diag(metal)
                                 - np.outer(metal, metal) / metal.sum())
    response += gradient.T @ (bond[:, None] * gradient)
    laplacian = gradient.T @ gradient + np.ones((nodes, nodes)) / nodes
    largest = eigh(response, laplacian, eigvals_only=True)[-1]
    return 2 / (1 + largest)


assert abs(contact_alpha(1.0, 1.0) / alpha_main - 1) < 1e-3
alpha_inert = contact_alpha(0.5, 1.0)
y_match = brentq(lambda y: y * np.cos(y) + np.sin(y), np.pi / 2, np.pi)
kappa = 4 * y_match / main_length
alpha_inert_formula = 2 / (1 + (k_tf / kappa) ** 2)
assert abs(alpha_inert / alpha_inert_formula - 1) < 3e-3
alpha_semiconductor = contact_alpha(0.5, 12.0)
assert alpha_main < alpha_semiconductor < alpha_inert

print(f"electron density: {density * nm**3:.1f} nm^-3")
print(f"Fermi wave number: {k_fermi * nm:.3f} nm^-1")
print(f"Fermi energy: {e_fermi / e:.3f} eV")
print(f"density of states: {dos * e * nm**3:.3f} eV^-1 nm^-3")
print(f"Thomas-Fermi wave number k_TF: {k_tf * nm:.3f} nm^-1")
print(f"screening length 1/k_TF: {1 / k_tf / nm:.4f} nm")
print(f"main cell length: {main_length / nm:.1f} nm")
print(f"main cell smallest wave number: {q_main * nm:.4f} nm^-1")
print(f"main cell k_TF^2/q^2: {tf_term:.2f} (no unit)")
print(f"largest Jacobian eigenvalue of 1-F': {spectrum_numeric[-1]:.2f} (no unit)")
print(f"main cell alpha_max, formula: {alpha_main:.6f} (no unit)")
print("thresholds: L in nm; alpha values have no unit")
for length, found, wanted in zip(lengths, measured, predicted):
    print(f"L={length / nm:.1f} nm: iterated={found:.6f} formula={wanted:.6f} "
          f"long-cell law={alpha_long(length):.6f}")
for left, right, slope in zip(lengths[:-1], lengths[1:], slopes):
    print(f"log slope of iterated threshold, {left / nm:.1f} to "
          f"{right / nm:.1f} nm: {slope:.4f} (no unit)")
for scale, factor, ratio in harmonic_rows:
    print(f"alpha/alpha_max={scale:.2f}: first-harmonic factor per step={factor:.4f}, "
          f"size ratio after {run_steps} steps={ratio:.4g}")
print("neglected effects in the main cell, continuous k: alpha_max and its change")
effects = [("Lindhard response", alpha_lindhard),
           ("local exchange", alpha_exchange),
           (f"thermal smearing {smearing / e:.1f} eV", alpha_smearing),
           ("doubled density of states", alpha_double_dos),
           ("half cell inert", alpha_inert),
           ("half cell with permittivity 12", alpha_semiconductor)]
for name, value in effects:
    print(f"{name}: {value:.6f}, change {100 * (value / alpha_main - 1):+.3f} %")
print(f"half-metal matching root y: {y_match:.4f} (no unit)")
print(f"half-metal wave number kappa: {kappa * nm:.4f} nm^-1")
print(f"half-metal alpha_max from matching: {alpha_inert_formula:.6f} (no unit)")
print("success")
```

Output:

```
electron density: 100.0 nm^-3
Fermi wave number: 14.360 nm^-1
Fermi energy: 7.856 eV
density of states: 19.094 eV^-1 nm^-3
Thomas-Fermi wave number k_TF: 18.588 nm^-1
screening length 1/k_TF: 0.0538 nm
main cell length: 5.0 nm
main cell smallest wave number: 1.2566 nm^-1
main cell k_TF^2/q^2: 218.79 (no unit)
largest Jacobian eigenvalue of 1-F': 219.79 (no unit)
main cell alpha_max, formula: 0.009100 (no unit)
thresholds: L in nm; alpha values have no unit
L=0.3 nm: iterated=1.118769 formula=1.118789 long-cell law=2.539206
L=2.5 nm: iterated=0.035908 formula=0.035908 long-cell law=0.036565
L=5.0 nm: iterated=0.009099 formula=0.009100 long-cell law=0.009141
L=10.0 nm: iterated=0.002283 formula=0.002283 long-cell law=0.002285
L=20.0 nm: iterated=0.000571 formula=0.000571 long-cell law=0.000571
log slope of iterated threshold, 0.3 to 2.5 nm: -1.6220 (no unit)
log slope of iterated threshold, 2.5 to 5.0 nm: -1.9805 (no unit)
log slope of iterated threshold, 5.0 to 10.0 nm: -1.9950 (no unit)
log slope of iterated threshold, 10.0 to 20.0 nm: -1.9988 (no unit)
alpha/alpha_max=0.95: first-harmonic factor per step=-0.9000, size ratio after 40 steps=0.01478
alpha/alpha_max=1.05: first-harmonic factor per step=-1.1000, size ratio after 40 steps=45.26
neglected effects in the main cell, continuous k: alpha_max and its change
Lindhard response: 0.009105, change +0.064 %
local exchange: 0.009117, change +0.191 %
thermal smearing 0.1 eV: 0.009101, change +0.013 %
doubled density of states: 0.004560, change -49.886 %
half cell inert: 0.015132, change +66.296 %
half cell with permittivity 12: 0.014725, change +61.823 %
half-metal matching root y: 2.0288 (no unit)
half-metal wave number kappa: 1.6230 nm^-1
half-metal alpha_max from matching: 0.015133 (no unit)
success
```
